# Curvature of a released bilayer strip and Stoney's factor of eight: verification in Python

```python
"""
Released bilayer strip: two layers of thickness h/2 with equal moduli.
The free top layer is longer than the free bottom layer by the fraction e.
Result under test: curvature = 3 e / (2 h), one eighth of Stoney's value
12 e / h when the bottom layer (thickness h/2) is taken as the substrate.
x runs along the strip, y across it, z upward; nu is Poisson's ratio.
Curvature is positive when the top layer is on the outside.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.optimize import brentq, minimize_scalar


def gauss(a, b, n):
    x, w = leg.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def fibre_bilayer(t_bottom, t_top, modulus_ratio, misfit):
    """Least elastic energy of fibres; returns interface strain, curvature."""
    zb, wb = gauss(-t_bottom, 0.0, 8)
    zt, wt = gauss(0.0, t_top, 8)
    z = np.concatenate([zb, zt])
    weight = np.sqrt(np.concatenate([wb, modulus_ratio * wt]))
    natural = np.concatenate([0 * zb, misfit + 0 * zt])
    design = np.column_stack([np.ones_like(z), z])
    return np.linalg.lstsq(design * weight[:, None], natural * weight,
                           rcond=None)[0]


def loaded_substrate(t_film, t_sub, misfit):
    """Substrate alone, pulled at its upper surface by the film force."""
    z, w = gauss(-t_sub / 2, t_sub / 2, 8)
    design = np.column_stack([np.ones_like(z), z])
    stiffness = design.T @ (design * w[:, None])
    load = misfit * t_film * np.array([1.0, t_sub / 2])
    return np.linalg.solve(stiffness, load)[1]


def cubic_stiffness(c11, c12, c44):
    """Stiffness for strains xx, yy, zz and engineering shear yz."""
    c = np.full((4, 4), 0.0)
    c[:3, :3] = c12
    c[range(3), range(3)] = c11
    c[3, 3] = c44
    return c


def isotropic_stiffness(young, nu):
    lam = young * nu / ((1 + nu) * (1 - 2 * nu))
    mu = young / (2 * (1 + nu))
    return cubic_stiffness(lam + 2 * mu, lam, mu)


def section_ritz(width, stiffness, misfit, top_surface_stress=0.0, degree=6):
    """Full cross-section elasticity, total thickness 1, long strip.
    Unknowns: axial strain, curvature, polynomial displacements u_y, u_z."""
    pairs = [(i, j) for i in range(degree + 1)
             for j in range(degree + 1 - i)]
    n = len(pairs)
    unit = np.eye(degree + 1)

    def strain_rows(y, z):
        s, t = 2 * y / width, 2 * z
        ps = [leg.legval(s, c) for c in unit]
        pt = [leg.legval(t, c) for c in unit]
        ds = [leg.legval(s, leg.legder(c)) * 2 / width for c in unit]
        dt = [leg.legval(t, leg.legder(c)) * 2 for c in unit]
        d_y = np.array([ds[i] * pt[j] for i, j in pairs])
        d_z = np.array([ps[i] * dt[j] for i, j in pairs])
        rows = np.zeros((4, 2 + 2 * n))
        rows[0, 0], rows[0, 1] = 1.0, z
        rows[1, 2:2 + n] = d_y
        rows[2, 2 + n:] = d_z
        rows[3, 2:2 + n], rows[3, 2 + n:] = d_z, d_y
        return rows

    matrix = np.zeros((2 + 2 * n, 2 + 2 * n))
    load = np.zeros(2 + 2 * n)
    ys, wy = gauss(-width / 2, width / 2, 8)
    for low, high, free in [(-0.5, 0.0, 0.0), (0.0, 0.5, misfit)]:
        zs, wz = gauss(low, high, 8)
        for y, a in zip(ys, wy):
            for z, b in zip(zs, wz):
                rows = strain_rows(y, z)
                matrix += a * b * rows.T @ stiffness @ rows
                load += a * b * rows.T @ stiffness @ (
                    free * np.array([1.0, 1.0, 1.0, 0.0]))
    for y, a in zip(ys, wy):
        rows = strain_rows(y, 0.5)
        load -= a * top_surface_stress * (rows[0] + rows[1])
    return np.linalg.lstsq(matrix, load, rcond=1e-12)[0][:2]


def width_factor(g, nu, degree=40):
    """Axial curvature over its narrow-strip value; g = width^2/(R h).
    Minimizes bending plus membrane energy over the transverse profile."""
    s, w = leg.leggauss(80)
    value, second = [], []
    for k in range(2, degree + 1, 2):
        c = np.zeros(k + 1)
        c[k] = 1.0
        d2 = leg.legval(s, leg.legder(c, 2))
        norm = np.sqrt(np.sum(w * d2**2))
        value.append(leg.legval(s, c) / norm)
        second.append(d2 / norm)
    value, second = np.array(value), np.array(second)
    bend = (second * w) @ second.T / 2
    membrane = (value * w) @ value.T / 2
    source = second @ w / 2
    coupling = 0.75 * (1 - nu**2) * g**2

    def energy(k):
        drive = (1 - nu * (k - 1)) * source
        profile = np.linalg.solve(bend + coupling * k**2 * membrane, drive)
        return (0.5 * (k - 1)**2 + 0.5 - nu * (k - 1)
                - 0.5 * drive @ profile)

    found = minimize_scalar(energy, bounds=(0.6, 1.7), method="bounded",
                            options={"xatol": 1e-9})
    assert 0.61 < found.x < 1.69
    return found.x


# ---- tests of the fibre balance, total thickness 1, misfit 1 ----
strain_mid, curv_unit = fibre_bilayer(0.5, 0.5, 1.0, 1.0)
assert abs(strain_mid - 0.5) < 1e-12
assert abs(curv_unit - 1.5) < 1e-12
stoney_unit = loaded_substrate(0.5, 0.5, 1.0)
assert abs(stoney_unit - 12.0) < 1e-10
assert abs(stoney_unit / curv_unit - 8.0) < 1e-10

for t_film in (0.001, 0.2, 0.5, 1.0, 3.0):
    numeric = fibre_bilayer(1.0, t_film, 1.0, 1.0)[1]
    assert abs(numeric / (6 * t_film / (1 + t_film)**3) - 1) < 1e-9
    ratio = numeric / loaded_substrate(t_film, 1.0, 1.0)
    assert abs(ratio * (1 + t_film)**3 - 1) < 1e-9

fractions = np.linspace(0.05, 0.95, 91)
curvatures = [fibre_bilayer(1 - q, q, 1.0, 1.0)[1] for q in fractions]
assert abs(fractions[int(np.argmax(curvatures))] - 0.5) < 1e-9

for n_ratio in (0.5, 0.9, 2.0):
    numeric = fibre_bilayer(0.5, 0.5, n_ratio, 1.0)[1]
    assert abs(numeric - 24 / (12 + (1 + n_ratio)**2 / n_ratio)) < 1e-10

# ---- full cross-section: width, Poisson ratio and cubic anisotropy ----
materials = [isotropic_stiffness(1.0, 0.0), isotropic_stiffness(1.0, 0.3),
             cubic_stiffness(1.2, 0.54, 0.6)]
section_error = 0.0
for relative_width in (0.5, 2.5, 6.0):
    for material in materials:
        mean, curv = section_ritz(relative_width, material, 1.0)
        section_error = max(section_error, abs(mean - 0.5), abs(curv - 1.5))
assert section_error < 1e-7
surface_curv = section_ritz(2.5, materials[1], 0.0, 1.0)[1]
assert abs(surface_curv + 6 * (1 - 0.3)) < 1e-7

# ---- narrow and wide limits of the plate energy ----
narrow_limit = width_factor(0.01, 0.3)
wide_limit = width_factor(1000.0, 0.3)
assert abs(narrow_limit - 1) < 1e-4
assert abs(wide_limit - 1.3) < 0.02
assert abs(wide_limit - 1.3) < abs(width_factor(100.0, 0.3) - 1.3)

# ---- worked example: round model parameters ----
layer_nm, misfit, young_GPa, nu = 8.0, 0.01, 85.0, 0.3
width_nm, length_nm, wide_nm = 40.0, 2000.0, 2000.0
h_nm = 2 * layer_nm
mid, kappa = fibre_bilayer(layer_nm, layer_nm, 1.0, misfit)
assert abs(kappa / (3 * misfit / (2 * h_nm)) - 1) < 1e-10
radius_nm = 1 / kappa
stoney = loaded_substrate(layer_nm, layer_nm, misfit)
bottom_face = mid - kappa * layer_nm
top_face = mid + kappa * layer_nm - misfit
assert abs(bottom_face + misfit / 4) < 1e-12
assert abs(top_face - misfit / 4) < 1e-12

g_narrow = width_nm**2 / (radius_nm * h_nm)
g_wide = wide_nm**2 / (radius_nm * h_nm)
factor_narrow = width_factor(g_narrow, nu)
factor_wide = width_factor(g_wide, nu)

a_fin, b_fin = fibre_bilayer(layer_nm, layer_nm, 1 / (1 + misfit), misfit)
finite_change = b_fin / (1 + a_fin) / kappa - 1
modulus_change = fibre_bilayer(layer_nm, layer_nm, 0.9, misfit)[1] / kappa - 1


def surface_fraction(stress_N_per_m):
    k_per_m = (6 * (1 - nu) * stress_N_per_m
               / (young_GPa * 1e9 * (h_nm * 1e-9)**2))
    return k_per_m * 1e-9 / kappa


expansion_difference, temperature_change = 0.2e-6, 500.0
thermal_fraction = expansion_difference * temperature_change / misfit

# Matthews-Blakeslee estimate for 60-degree dislocations
burgers_nm, cosine = 0.4, 0.5
prefactor = (burgers_nm * (1 - nu * cosine**2)
             / (8 * np.pi * misfit * (1 + nu) * cosine))
critical_nm = brentq(
    lambda t: t - prefactor * (np.log(t / burgers_nm) + 1), 0.8, 1000.0)
assert layer_nm < critical_nm

print("TESTS, total thickness 1 and misfit 1")
print(f"curvature from fibre energy: {curv_unit:.6f}")
print(f"Stoney curvature from loaded substrate: {stoney_unit:.6f}")
print(f"Stoney / true curvature: {stoney_unit / curv_unit:.6f}")
print(f"largest error, full cross-section: {section_error:.1e}")
print(f"width factor at w^2/(R h) = 0.01: {narrow_limit:.6f}")
print(f"width factor at w^2/(R h) = 1000: {wide_limit:.4f}")
print("EXAMPLE, inputs")
print(f"layer thickness: {layer_nm:.1f} nm; total: {h_nm:.1f} nm")
print(f"misfit: {100 * misfit:.2f} %")
print(f"Young's modulus: {young_GPa:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"width: {width_nm:.0f} nm; length: {length_nm:.0f} nm")
print("EXAMPLE, results")
print(f"curvature: {1000 * kappa:.4f} 1/um")
print(f"radius: {radius_nm:.1f} nm = {radius_nm / 1000:.4f} um")
print(f"bending angle: {np.degrees(length_nm * kappa):.1f} degrees")
print(f"length for one full turn: {2 * np.pi * radius_nm:.0f} nm")
print(f"Stoney curvature: {1000 * stoney:.4f} 1/um")
print(f"Stoney radius: {1 / stoney:.1f} nm")
print(f"total axial strain at interface: {100 * mid:.3f} %")
print(f"elastic strain, bottom face: {100 * bottom_face:.3f} %")
print(f"elastic strain, just below interface: {100 * mid:.3f} %")
print(f"elastic strain, just above interface: {100 * (mid - misfit):.3f} %")
print(f"elastic strain, top face: {100 * top_face:.3f} %")
print("NEGLECTED EFFECTS, change of curvature")
print(f"width scale sqrt(R h): {np.sqrt(radius_nm * h_nm):.1f} nm")
print(f"w^2/(R h), example strip: {g_narrow:.4f}")
print(f"finite width, example strip: {100 * (factor_narrow - 1):.4f} %")
print(f"wide strip, width: {wide_nm:.0f} nm; w^2/(R h): {g_wide:.1f}")
print(f"finite width, wide strip: {100 * (factor_wide - 1):.2f} %")
print(f"finite strain (fibre model): {100 * finite_change:.3f} %")
print(f"top modulus 10 % lower: {100 * modulus_change:.3f} %")
for stress in (0.1, 1.0):
    print(f"surface-stress difference {stress:.1f} N/m, size: "
          f"{100 * surface_fraction(stress):.2f} %")
print(f"expansion difference: {expansion_difference:.1e} 1/K")
print(f"temperature change: {temperature_change:.0f} K")
print(f"thermal mismatch, size: {100 * thermal_fraction:.2f} %")
print(f"Burgers vector for estimate: {burgers_nm:.2f} nm")
print(f"critical thickness, rough estimate: {critical_nm:.1f} nm")
print("checks complete")
```

It prints:

```
TESTS, total thickness 1 and misfit 1
curvature from fibre energy: 1.500000
Stoney curvature from loaded substrate: 12.000000
Stoney / true curvature: 8.000000
largest error, full cross-section: 8.8e-14
width factor at w^2/(R h) = 0.01: 0.999999
width factor at w^2/(R h) = 1000: 1.2809
EXAMPLE, inputs
layer thickness: 8.0 nm; total: 16.0 nm
misfit: 1.00 %
Young's modulus: 85 GPa; Poisson ratio: 0.30
width: 40 nm; length: 2000 nm
EXAMPLE, results
curvature: 0.9375 1/um
radius: 1066.7 nm = 1.0667 um
bending angle: 107.4 degrees
length for one full turn: 6702 nm
Stoney curvature: 7.5000 1/um
Stoney radius: 133.3 nm
total axial strain at interface: 0.500 %
elastic strain, bottom face: -0.250 %
elastic strain, just below interface: 0.500 %
elastic strain, just above interface: -0.500 %
elastic strain, top face: 0.250 %
NEGLECTED EFFECTS, change of curvature
width scale sqrt(R h): 130.6 nm
w^2/(R h), example strip: 0.0938
finite width, example strip: -0.0103 %
wide strip, width: 2000 nm; w^2/(R h): 234.4
finite width, wide strip: 25.97 %
finite strain (fibre model): -0.498 %
top modulus 10 % lower: -0.069 %
surface-stress difference 0.1 N/m, size: 2.06 %
surface-stress difference 1.0 N/m, size: 20.59 %
expansion difference: 2.0e-07 1/K
temperature change: 500 K
thermal mismatch, size: 1.00 %
Burgers vector for estimate: 0.40 nm
critical thickness, rough estimate: 9.4 nm
checks complete
```
